**Coverage of a one-dimensional row with nearest-neighbour exclusion**

The program tests the infinite-row isotherm \(\theta=\tfrac12[1-1/\sqrt{1+4y}]\), where \(\theta\) is the number of atoms per site and \(y\) is the activity. It asserts agreement of this isotherm with counting of long open chains and with numerical eigenvalue derivatives. The corresponding finite-ring formula is asserted against explicit enumeration and the stationary state of an adsorption–desorption master equation. Further assertions cover the open-site probability, correlations, number fluctuations, gas and vibrational state sums, and the impingement flux. For model parameters describing indium vapour at 850 K and \(10^{-7}\) Torr, the output gives \(y=0.919\) and \(\theta=0.269\), compared with a Langmuir coverage of 0.479. Among the changes sized, a 0.1 eV error in well depth has the largest effect, moving the coverage to 0.141 or 0.373. The adsorption parameters are rough model inputs, not a computed or measured surface.

## Numerical verification

```python
"""Equilibrium coverage of a one-dimensional lattice gas with neighbour exclusion.

Result under test: theta = (1 - 1/sqrt(1 + 4 y)) / 2 for an infinite row.
theta : occupied fraction of sites;  y : activity (statistical weight per atom)
s     : sqrt(1 + 4 y);  lam_plus, lam_minus = (1 + s)/2, (1 - s)/2
Example: indium vapour over site rows, with rough typical model parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import gammaln

K_EV = const.k / const.e
MASS = 114.82 * const.atomic_mass
MODES_EV = np.array([0.012, 0.006, 0.006])
G_GAS = 2.0
TEMP, P_TORR, WELL_EV = 850.0, 1e-7, 2.7
SPACING_NM, ROW_GAP_NM = 0.4, 0.8


def coverage(y):
    return 0.5 * (1 - 1 / np.sqrt(1 + 4 * y))


def eigenvalues(y):
    s = np.sqrt(1 + 4 * y)
    return (1 + s) / 2, (1 - s) / 2


def ring_coverage(y, n_sites):
    a, b = eigenvalues(y)
    top = a**(n_sites - 1) - b**(n_sites - 1)
    return y / np.sqrt(1 + 4 * y) * top / (a**n_sites + b**n_sites)


def wavelength(temp):
    return const.h / np.sqrt(2 * np.pi * MASS * const.k * temp)


def vibrational_sum(temp):
    return np.prod(1 / (2 * np.sinh(MODES_EV / (2 * K_EV * temp))))


def activity(temp, p_torr, well_ev, g_gas=G_GAS):
    density = p_torr * const.torr / (const.k * temp)
    return (density * wavelength(temp)**3 / g_gas
            * vibrational_sum(temp) * np.exp(well_ev / (K_EV * temp)))


def allowed_ring(n_sites):
    """All ring configurations without adjacent atoms: codes and occupations."""
    codes = np.arange(2**n_sites)
    turned = ((codes << 1) & (2**n_sites - 1)) | (codes >> (n_sites - 1))
    codes = codes[(codes & turned) == 0]
    return codes, (codes[:, None] >> np.arange(n_sites)) & 1


def open_chain_number(y, n_sites):
    """Mean atom number from the count of non-adjacent placements."""
    n = np.arange((n_sites + 1) // 2 + 1)
    logw = (gammaln(n_sites - n + 2) - gammaln(n + 1)
            - gammaln(n_sites - 2 * n + 2) + n * np.log(y))
    w = np.exp(logw - logw.max())
    return np.sum(n * w) / np.sum(w)


def generator(y, n_sites):
    """Master-equation matrix; time is in units of 1/k_des."""
    codes, occ = allowed_ring(n_sites)
    index = {int(c): i for i, c in enumerate(codes)}
    rates = np.zeros((len(codes), len(codes)))
    for code, i in index.items():
        for site in range(n_sites):
            j = index.get(code ^ (1 << site))
            if j is not None:
                rate = 1.0 if (code >> site) & 1 else y
                rates[j, i] += rate
                rates[i, i] -= rate
    return rates, occ.mean(axis=1)


def chain_coverage(y, w_first, w_second):
    """Coverage with Boltzmann factors for first and second neighbours."""
    def log_top(log_y):
        t = np.zeros((4, 4))
        for a in (0, 1):
            for b in (0, 1):
                for c in (0, 1):
                    t[2*a + b, 2*b + c] = (np.exp(c * log_y)
                                           * w_first**(b*c) * w_second**(a*c))
        return np.log(np.linalg.eigvals(t).real.max())
    h = 1e-4
    return (log_top(np.log(y) + h) - log_top(np.log(y) - h)) / (2 * h)


def strip_matrix(log_y, bond_cost, rows):
    """Transfer matrix along coupled rows; bond_cost is energy/kT."""
    codes = np.arange(2**rows)
    occ = (codes[:, None] >> np.arange(rows)) & 1
    pairs = np.sum(occ * np.roll(occ, 1, axis=1), axis=1)
    half = np.exp(0.5 * (occ.sum(axis=1) * log_y - bond_cost * pairs))
    return ((codes[:, None] & codes[None, :]) == 0) * np.outer(half, half)


def strip_coverage(y, bond_cost, rows):
    h = 1e-4
    top = [np.log(np.linalg.eigvalsh(
        strip_matrix(np.log(y) + d, bond_cost, rows))[-1]) for d in (h, -h)]
    return (top[0] - top[1]) / (2 * h * rows)


def filling_time(y, n_sites, step=0.01):
    """Last time an initially empty ring is over 1 % from equilibrium."""
    rates, cov = generator(y, n_sites)
    advance = expm(rates * step)
    prob = np.zeros(len(cov))
    prob[0] = 1.0
    target, last = ring_coverage(y, n_sites), 0.0
    for k in range(1, 1501):
        prob = advance @ prob
        if abs(cov @ prob / target - 1) > 0.01:
            last = k * step
    assert last < 12.0
    return last


# Example values
kt = K_EV * TEMP
y0 = activity(TEMP, P_TORR, WELL_EV)
theta0 = coverage(y0)
lam_plus, lam_minus = eigenvalues(y0)

# Partition function and ring coverage against explicit enumeration
for y in (0.2, y0, 5.0):
    for n_sites in (7, 12):
        _, occ = allowed_ring(n_sites)
        w = y**occ.sum(axis=1).astype(float)
        a, b = eigenvalues(y)
        assert np.isclose(w.sum(), a**n_sites + b**n_sites, rtol=1e-11)
        assert np.isclose(w @ occ.mean(axis=1) / w.sum(),
                          ring_coverage(y, n_sites), rtol=1e-11)

# Infinite-row law against long-chain counting and a numerical eigenvalue slope
for y in (0.01, 0.3, y0, 10.0, 1e4):
    bulk = (open_chain_number(y, 5000) - open_chain_number(y, 4000)) / 1000
    assert abs(bulk - coverage(y)) < 1e-7
    logs = []
    for z in (y * np.exp(1e-4), y * np.exp(-1e-4)):
        t = np.array([[1, np.sqrt(z)], [np.sqrt(z), 0]])
        logs.append(np.log(np.linalg.eigvalsh(t)[-1]))
    assert abs((logs[0] - logs[1]) / 2e-4 - coverage(y)) < 1e-7
    vec = np.linalg.eigh(np.array([[1, np.sqrt(y)], [np.sqrt(y), 0]]))[1][:, -1]
    assert abs(vec[1]**2 - y / (eigenvalues(y)[0]**2 + y)) < 1e-12
    assert abs(vec[1]**2 - coverage(y)) < 1e-12
bulk_large = (open_chain_number(1e4, 5000) - open_chain_number(1e4, 4000)) / 1000
assert abs(bulk_large - (0.5 - 1 / (4 * np.sqrt(1e4)))) < 1e-6

# Small-activity coefficients from counted configurations
_, occ = allowed_ring(12)
c = np.bincount(occ.sum(axis=1)).astype(int)
assert 2*c[2] - c[1]**2 == -3 * 12
assert 3*c[3] - 3*c[1]*c[2] + c[1]**3 == 10 * 12

# Local structure and fluctuations from a ring long enough for bulk behaviour
_, occ = allowed_ring(20)
number = occ.sum(axis=1)
prob = y0**number.astype(float)
prob /= prob.sum()
theta_count = prob @ number / 20
assert abs(theta_count * (1-theta_count) / (1-2*theta_count)**2 - y0) < 1e-5
open_count = prob @ ((occ[:, 0] + occ[:, 1] + occ[:, 2]) == 0)
open_fraction = (1 - 2*theta0)**2 / (1 - theta0)
assert abs(open_count - open_fraction) < 1e-6
assert abs(theta_count - y0 * open_count) < 1e-6
for r in range(1, 5):
    corr = prob @ (occ[:, 0] * occ[:, r]) - theta_count**2
    assert abs(corr - theta0*(1-theta0)*(lam_minus/lam_plus)**r) < 1e-6
response = theta0 * (1 - theta0) * (1 - 2*theta0)
variance = (prob @ number**2 - (prob @ number)**2) / 20
assert abs(variance - response) < 1e-5
slope = (coverage(y0*np.exp(1e-4)) - coverage(y0*np.exp(-1e-4))) / 2e-4
assert abs(slope - response) < 1e-7

# Stationary kinetics
rates, cov = generator(y0, 10)
system = np.vstack([rates, np.ones(len(cov))])
rhs = np.append(np.zeros(len(cov)), 1.0)
stationary = np.linalg.lstsq(system, rhs, rcond=None)[0]
assert abs(cov @ stationary - ring_coverage(y0, 10)) < 1e-10

# Gas states, vibrational states and impingement flux
box = 100e-9
ratio = box / wavelength(TEMP)
levels = np.arange(1, int(8 * ratio))
box_sum = np.exp(-const.h**2 * levels**2
                 / (8 * MASS * box**2 * const.k * TEMP)).sum()
assert abs(box_sum - (ratio - 0.5)) < 1e-5 * ratio
v = np.arange(2000)
vib_direct = np.prod([np.exp(-(v + 0.5) * e / kt).sum() for e in MODES_EV])
assert np.isclose(vib_direct, vibrational_sum(TEMP), rtol=1e-10)
pressure = P_TORR * const.torr
flux = pressure / np.sqrt(2 * np.pi * MASS * const.k * TEMP)
speed = np.sqrt(const.k * TEMP / MASS)
mean_out = quad(lambda u: u*np.exp(-u*u/2)/np.sqrt(2*np.pi), 0, 12)[0]
assert np.isclose(flux, pressure/(const.k*TEMP)*speed*mean_out, rtol=1e-8)

# Extended models used to size neglected interactions
assert abs(chain_coverage(y0, 1, 1) - y0/(1 + y0)) < 1e-7
assert abs(chain_coverage(y0, 0, 1) - theta0) < 1e-7
assert abs(strip_coverage(y0, 0, 4) - theta0) < 1e-7
FIRST_EV, SECOND_EV, ROW_EV = 0.3, 0.02, 0.02
w_second = np.exp(-SECOND_EV / kt)
second_pairs = np.sum(occ * np.roll(occ, 2, axis=1), axis=1)
wp = y0**number.astype(float) * w_second**second_pairs
second = chain_coverage(y0, 0, w_second)
assert abs(wp @ number / wp.sum() / 20 - second) < 1e-5
codes = np.arange(2**12)
grid = ((codes[:, None] >> np.arange(12)) & 1).reshape(-1, 4, 3)
ok = np.sum(grid * np.roll(grid, 1, axis=1), axis=(1, 2)) == 0
cross = np.sum(grid * np.roll(grid, 1, axis=2), axis=(1, 2))
torus = np.sum(ok * y0**grid.sum(axis=(1, 2)).astype(float)
               * np.exp(-ROW_EV / kt * cross))
trace = np.trace(np.linalg.matrix_power(
    strip_matrix(np.log(y0), ROW_EV / kt, 3), 4))
assert np.isclose(torus, trace, rtol=1e-10)
strip6 = strip_coverage(y0, ROW_EV / kt, 6)
strip8 = strip_coverage(y0, ROW_EV / kt, 8)
assert abs(strip8 - strip6) < 1e-4

# Rates and filling time
site_area = SPACING_NM * ROW_GAP_NM * 1e-18
k_ads = flux * site_area
k_des = k_ads / y0
fill10, fill12 = filling_time(y0, 10), filling_time(y0, 12)
assert abs(fill12 - fill10) < 0.03

# Rough liquid-indium vapour pressure, used only to check undersaturation
SAT_TORR, SAT_K, VAP_EV = 1e-6, 870.0, 2.4


def saturation(temp):
    return SAT_TORR * np.exp(-VAP_EV / K_EV * (1/temp - 1/SAT_K))


random_theta = brentq(lambda x: x - y0 * (1-x)**3, 0, 1)
SPLIT_EV, BEAM_K, ROW_SITES = 0.27, 1100.0, 50
g_full = 2 + 4 * np.exp(-SPLIT_EV / kt)
effects = [
    (f"neighbour repulsion {FIRST_EV} eV, not infinite",
     chain_coverage(y0, np.exp(-FIRST_EV / kt), 1)),
    (f"second-neighbour repulsion {SECOND_EV} eV", second),
    (f"row-row repulsion {ROW_EV} eV", strip8),
    (f"open row of {ROW_SITES} sites",
     open_chain_number(y0, ROW_SITES) / ROW_SITES),
    (f"gas fine-structure level at {SPLIT_EV} eV",
     coverage(activity(TEMP, P_TORR, WELL_EV, g_full))),
    (f"isotropic vapour at {BEAM_K:.0f} K, same true pressure",
     coverage(y0 * np.sqrt(TEMP / BEAM_K))),
    ("well shallower by 0.1 eV",
     coverage(activity(TEMP, P_TORR, WELL_EV - 0.1))),
    ("well deeper by 0.1 eV",
     coverage(activity(TEMP, P_TORR, WELL_EV + 0.1))),
]

print(f"Inputs: T = {TEMP:.0f} K, p = {P_TORR:.1e} Torr, well = {WELL_EV} eV")
print(f"Indium mass = {MASS/const.atomic_mass:.2f} u, gas degeneracy = {G_GAS:.0f}")
print("Vibrational quanta (meV):", *(f"{1000*e:.0f}" for e in MODES_EV))
print(f"Site spacing = {SPACING_NM} nm, row separation = {ROW_GAP_NM} nm")
print(f"Thermal energy kT = {kt:.5f} eV")
print(f"Gas density = {pressure/(const.k*TEMP):.4e} m^-3")
print(f"Thermal wavelength = {wavelength(TEMP)*1e9:.6f} nm")
print(f"Vibrational sum = {vibrational_sum(TEMP):.2f} (dimensionless)")
print(f"Boltzmann factor exp(E/kT) = {np.exp(WELL_EV/kt):.4e} (dimensionless)")
print(f"Activity y = {y0:.5f} (dimensionless)")
print(f"Root s = {np.sqrt(1+4*y0):.5f} (dimensionless)")
print(f"Eigenvalues = {lam_plus:.5f}, {lam_minus:.5f} (dimensionless)")
print(f"Coverage = {theta0:.5f} atoms per site")
print(f"Line density = {theta0/SPACING_NM:.4f} atoms per nm")
print(f"Coverage by 20-site enumeration = {theta_count:.5f} atoms per site")
print(f"Langmuir coverage at same y = {y0/(1+y0):.5f} atoms per site")
print(f"Random-placement coverage = {random_theta:.5f} atoms per site")
print(f"Open-site fraction = {open_fraction:.5f} (dimensionless)")
print(f"Random open fraction, same coverage = {(1-theta0)**3:.5f}")
print(f"Response d(theta)/d(ln y) = {response:.5f} atoms per site")
corr_sites = 1 / np.log(lam_plus / abs(lam_minus))
print(f"Correlation length = {corr_sites*SPACING_NM:.4f} nm")
print(f"Impingement flux = {flux:.4e} m^-2 s^-1")
print(f"Adsorption rate per open site = {k_ads:.5f} s^-1")
print(f"Desorption rate per atom = {k_des:.5f} s^-1")
print(f"Residence time = {1/k_des:.2f} s")
print(f"Implied desorption prefactor = {k_des*np.exp(WELL_EV/kt):.2e} s^-1")
print(f"Filling time to within 1 % = {fill12/k_des:.1f} s")
print(f"Filling-time shift, 10 to 12 sites = {(fill12-fill10)/k_des:.2f} s")
print(f"Rough saturation input = {SAT_TORR:.0e} Torr at {SAT_K:.0f} K, {VAP_EV} eV")
print("Temperature scan at fixed pressure:")
for temp in (825.0, 850.0, 875.0):
    y = activity(temp, P_TORR, WELL_EV)
    assert P_TORR < saturation(temp)
    print(f" {temp:.0f} K: y={y:.4f}, theta={coverage(y):.4f},"
          f" p/p_sat={P_TORR/saturation(temp):.2f}")
print("Pressure scan at fixed temperature:")
for p in (1e-8, 3e-8, 1e-7, 3e-7):
    y = activity(TEMP, p, WELL_EV)
    assert p < saturation(TEMP)
    print(f" {p:.0e} Torr: y={y:.4f}, theta={coverage(y):.4f},"
          f" Langmuir={y/(1+y):.4f}")
print("Neglected effects: coverage and relative change (%):")
for label, value in effects:
    print(f" {label}: {value:.5f}, {100*(value/theta0-1):+.2f} %")
print(f"Strip-width shift, 6 to 8 rows = {strip8-strip6:.2e} atoms per site")
print("success")
```

Output:

```
Inputs: T = 850 K, p = 1.0e-07 Torr, well = 2.7 eV
Indium mass = 114.82 u, gas degeneracy = 2
Vibrational quanta (meV): 12 6 6
Site spacing = 0.4 nm, row separation = 0.8 nm
Thermal energy kT = 0.07325 eV
Gas density = 1.1361e+15 m^-3
Thermal wavelength = 0.005588 nm
Vibrational sum = 908.16 (dimensionless)
Boltzmann factor exp(E/kT) = 1.0203e+16 (dimensionless)
Activity y = 0.91852 (dimensionless)
Root s = 2.16196 (dimensionless)
Eigenvalues = 1.58098, -0.58098 (dimensionless)
Coverage = 0.26873 atoms per site
Line density = 0.6718 atoms per nm
Coverage by 20-site enumeration = 0.26873 atoms per site
Langmuir coverage at same y = 0.47876 atoms per site
Random-placement coverage = 0.30644 atoms per site
Open-site fraction = 0.29257 (dimensionless)
Random open fraction, same coverage = 0.39105
Response d(theta)/d(ln y) = 0.09090 atoms per site
Correlation length = 0.3996 nm
Impingement flux = 1.1244e+17 m^-2 s^-1
Adsorption rate per open site = 0.03598 s^-1
Desorption rate per atom = 0.03917 s^-1
Residence time = 25.53 s
Implied desorption prefactor = 4.00e+14 s^-1
Filling time to within 1 % = 40.1 s
Filling-time shift, 10 to 12 sites = 0.00 s
Rough saturation input = 1e-06 Torr at 870 K, 2.4 eV
Temperature scan at fixed pressure:
 825 K: y=2.7648, theta=0.3560, p/p_sat=0.57
 850 K: y=0.9185, theta=0.2687, p/p_sat=0.21
 875 K: y=0.3251, theta=0.1703, p/p_sat=0.08
Pressure scan at fixed temperature:
 1e-08 Torr: y=0.0919, theta=0.0724, Langmuir=0.0841
 3e-08 Torr: y=0.2756, theta=0.1551, Langmuir=0.2160
 1e-07 Torr: y=0.9185, theta=0.2687, Langmuir=0.4788
 3e-07 Torr: y=2.7555, theta=0.3558, Langmuir=0.7337
Neglected effects: coverage and relative change (%):
 neighbour repulsion 0.3 eV, not infinite: 0.27152, +1.04 %
 second-neighbour repulsion 0.02 eV: 0.24967, -7.09 %
 row-row repulsion 0.02 eV: 0.25702, -4.36 %
 open row of 50 sites: 0.27162, +1.07 %
 gas fine-structure level at 0.27 eV: 0.26426, -1.66 %
 isotropic vapour at 1100 K, same true pressure: 0.25688, -4.41 %
 well shallower by 0.1 eV: 0.14084, -47.59 %
 well deeper by 0.1 eV: 0.37255, +38.63 %
Strip-width shift, 6 to 8 rows = -8.64e-08 atoms per site
success
```
